# Backscattering Lengths of Isotropic Phonons from the Diffusive Limit: verification in Python

```python
"""Backscattering length of isotropic phonons in d = 1, 2, 3 dimensions.

Result under test: if the Landauer transmission of a layer of length L is
written T = lam/(lam + L), the diffusive limit requires
    lam = 2 <mu^2>/<|mu|> * Lam = 2 Lam, (pi/2) Lam, (4/3) Lam  for d = 1, 2, 3.
Lam : free path v*tau, with every scattering event isotropic
mu  : cosine between the phonon velocity and the transport direction
S   : layer length divided by Lam
The slab transport equation is solved with collision probabilities, without
using the formula for lam. Contacts emit isotropically and absorb everything.
"""
import numpy as np
from scipy.constants import h as planck, k as boltzmann
from scipy.integrate import quad

FACTOR = {1: 2.0, 2: np.pi / 2, 3: 4.0 / 3.0}


def directions(dim, count=200):
    """Forward cosines and normalized weights for isotropic directions."""
    if dim == 1:
        return np.array([1.0]), np.array([1.0])
    node, weight = np.polynomial.legendre.leggauss(count)
    node, weight = (node + 1) / 2, weight / 2
    return (np.cos(np.pi * node / 2), weight) if dim == 2 else (node, weight)


def slab(dim, S, cells=400, count=200):
    """Transmission and cell values of the energy density (contacts 1 and 0)."""
    mu, weight = directions(dim, count)
    step = S / cells
    grid = step * np.arange(cells + 1)
    flux = np.exp(-grid[:, None] / mu[None, :]) @ (weight * mu)
    kernel = np.empty(cells)
    kernel[0] = (step - flux[0] + flux[1]) / step
    kernel[1:] = (flux[:-2] - 2 * flux[1:-1] + flux[2:]) / (2 * step)
    index = np.arange(cells)
    matrix = kernel[np.abs(index[:, None] - index[None, :])]
    escape = (flux[:-1] - flux[1:]) / 2
    density = np.linalg.solve(np.eye(cells) - matrix, escape / step)
    transmitted = flux[-1] / 2 + density @ escape[::-1]
    return transmitted / (flux[0] / 2), density


def random_walk(reverse_probability, S, walkers, rng):
    """1D transmission by following individual scattering events."""
    position = np.zeros(walkers)
    sign = np.ones(walkers)
    passed = 0
    while position.size:
        position = position + sign * rng.exponential(size=position.size)
        passed += np.count_nonzero(position > S)
        inside = (position >= 0) & (position <= S)
        position, sign = position[inside], sign[inside]
        flip = rng.random(position.size) < reverse_probability
        sign = np.where(flip, -sign, sign)
    return passed / walkers


def cubic_factor(c11, c12, c44, axis, mesh):
    """lam/Lam for long acoustic waves in a cubic crystal, equal Lam for all."""
    node, weight = np.polynomial.legendre.leggauss(mesh)
    cosine, weight = (node + 1) / 2, weight / 2
    phi = 2 * np.pi * (np.arange(2 * mesh) + 0.5) / (2 * mesh)
    cosine, phi = np.meshgrid(cosine, phi, indexing="ij")
    sine = np.sqrt(1 - cosine**2)
    n = np.stack([sine * np.cos(phi), sine * np.sin(phi), cosine], -1)
    n = n.reshape(-1, 3)
    solid = np.repeat(weight, 2 * mesh)
    christoffel = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        christoffel[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    square, vectors = np.linalg.eigh(christoffel)
    speed = np.sqrt(square)
    e = np.swapaxes(vectors, 1, 2)              # direction, branch, component
    nn = n[:, None, :]
    dot = np.sum(e * nn, axis=-1, keepdims=True)
    group = nn * (c11 * e**2 + c44 * (1 - e**2))
    group = group + (c12 + c44) * e * (dot - e * nn)
    group = group / speed[:, :, None]
    assert np.allclose(np.sum(group * nn, axis=-1), speed, rtol=1e-9)
    modes = solid[:, None] / speed**3           # mode density at one frequency
    axis = np.array(axis, float) / np.linalg.norm(axis)
    along = group @ axis
    size = np.linalg.norm(group, axis=-1)
    return 2 * np.sum(modes * along**2 / size) / np.sum(modes * np.abs(along))


print("Dimension tests (lengths in units of Lam)")
for dim in (1, 2, 3):
    mu, weight = directions(dim)
    mean_abs, mean_square = weight @ mu, weight @ mu**2
    assert abs(2 * mean_square / mean_abs - FACTOR[dim]) < 1e-8
    # Equal cell widths make the discretization error of the slope O(step^2).
    t_short = slab(dim, 8.0, 200)[0]
    t_long = slab(dim, 16.0, 400)[0]
    long_length = 8.0 / (1 / t_long - 1 / t_short)
    assert abs(long_length / FACTOR[dim] - 1) < 2e-3
    # Conductance slope in units C*v*Lam must equal the conductivity 1/d.
    assert abs(mean_abs / 2 * long_length - 1 / dim) < 2e-3
    thin = 1e-3
    thin_length = thin / (1 - slab(dim, thin, 100)[0])
    # For d = 2, 3 the relative correction is of order thin*log(1/thin).
    assert abs(thin_length / (2 * mean_abs) - 1) < 0.02
    sizes = np.geomspace(0.05, 20, 15)
    errors = [FACTOR[dim] / (FACTOR[dim] + S) / slab(dim, S)[0] - 1
              for S in sizes]
    worst = max(errors, key=abs)
    if dim == 1:
        assert abs(worst) < 1e-3
    else:
        assert 0.005 < abs(worst) < 0.05
    print(f"d={dim}: <|mu|> = {mean_abs:.4f}, <mu^2> = {mean_square:.4f}, "
          f"lam formula = {FACTOR[dim]:.4f}")
    print(f"  slab solution: long-layer length = {long_length:.4f}, "
          f"thin-layer length = {thin_length:.4f}")
    print(f"  largest error of lam/(lam+L), L/Lam 0.05 to 20: "
          f"{100 * worst:.2f} % at L/Lam = {sizes[errors.index(worst)]:.2f}")

t_one, density = slab(1, 2.0)
inner_drop = (density[0] - density[-1]) * 400 / 399
assert abs(inner_drop - (1 - t_one)) < 1e-3
print(f"1D, L = 2 Lam: T = {t_one:.4f}, internal drop / contact "
      f"difference = {inner_drop:.4f}")

rng = np.random.default_rng(7)
for p in (0.5, 1.0):
    walked = random_walk(p, 3.0, 200000, rng)
    expected = 1 / (1 + 3.0 * p)
    assert abs(walked - expected) < 0.006       # over five standard errors
    print(f"1D walk, L = 3 Lam, reversal probability {p:.1f}: "
          f"T = {walked:.4f}, formula {expected:.4f}")

# Rough grey parameters for heat-carrying phonons in silicon near 300 K.
capacity, speed, path, length = 0.9e6, 1800.0, 270e-9, 100e-9
lam = FACTOR[3] * path
ballistic = capacity * speed / 4
kappa = capacity * speed * path / 3
trans = lam / (lam + length)
conductance = ballistic * trans
trans_slab = slab(3, length / path)[0]
shift = abs(trans_slab - slab(3, length / path, 200, 100)[0])
assert shift < 1e-4
assert abs(trans / trans_slab - 1) < 0.05
print("Silicon layer, rough grey parameters, 300 K")
print(f"C = {capacity / 1e6:.2f} MJ/(m^3 K), v = {speed:.0f} m/s, "
      f"Lam = {path * 1e9:.0f} nm, L = {length * 1e9:.0f} nm")
print(f"bulk conductivity = {kappa:.1f} W/(m K)")
print(f"ballistic conductance = {ballistic / 1e6:.1f} MW/(m^2 K)")
for dim in (1, 2, 3):
    lam_dim = FACTOR[dim] * path
    print(f"same Lam, d={dim}: lam = {lam_dim * 1e9:.1f} nm, "
          f"T = {lam_dim / (lam_dim + length):.4f}")
print(f"3D conductance = {conductance / 1e6:.1f} MW/(m^2 K)")
print(f"apparent conductivity G*L = {conductance * length:.2f} W/(m K)")
print(f"diffusion alone, kappa/L = {kappa / length / 1e6:.1f} MW/(m^2 K)")
print(f"slab solution T = {trans_slab:.4f}, mesh shift = {shift:.1e}")
print(f"slab conductance = {ballistic * trans_slab / 1e6:.1f} MW/(m^2 K)")
print(f"formula error against slab = {100 * (trans / trans_slab - 1):.2f} %")
wrong = path / (path + length)
print(f"using Lam for lam: T = {wrong:.4f}, "
      f"change in G = {100 * (wrong / trans - 1):.1f} %")
wrong_long = path / (path + 100 * path) / (lam / (lam + 100 * path))
print(f"same mistake at L = 100 Lam: change in G = "
      f"{100 * (wrong_long - 1):.1f} %")
for other in (10e-9, 1000e-9):
    t_other = lam / (lam + other)
    print(f"L = {other * 1e9:.0f} nm: T = {t_other:.4f}, slab T = "
          f"{slab(3, other / path)[0]:.4f}, G*L = "
          f"{ballistic * t_other * other:.2f} W/(m K)")

print("Neglected effects, 100 nm layer")
# Classical Debye modes: conductance weight 3x^2, lam(x) = lam_edge/x^2,
# x = frequency/cutoff; the weighted mean of lam is kept equal to lam.
lam_edge = lam / quad(lambda x: 3 * x**2 / x**2, 0, 1)[0]
spread = quad(lambda x: 3 * x**2 * lam_edge / (lam_edge + length * x**2),
              0, 1)[0]
assert spread < trans
print(f"spread of free paths: lam at cutoff = {lam_edge * 1e9:.1f} nm, "
      f"mean T = {spread:.4f}, change in G = {100 * (spread / trans - 1):.1f} %")
interface = 200e6                              # rough, W/(m^2 K), each side
series = 1 / (1 / conductance + 2 / interface)
print(f"two interfaces of rough {interface / 1e6:.0f} MW/(m^2 K): "
      f"series G = {series / 1e6:.1f} MW/(m^2 K)")
lam_hot = lam * 300 / 400
trans_hot = lam_hot / (lam_hot + length)
print(f"400 K, Lam as 1/temperature: lam = {lam_hot * 1e9:.1f} nm, "
      f"T = {trans_hot:.4f}, change in G = {100 * (trans_hot / trans - 1):.1f} %")

# Isotropic elasticity requires c11 = c12 + 2*c44.
assert abs(cubic_factor(224, 64, 80, (0, 0, 1), 80) - 4 / 3) < 1e-4
assert abs(cubic_factor(224, 64, 80, (1, 1, 1), 80) - 4 / 3) < 1e-3
c11, c12, c44 = 166.0, 64.0, 80.0              # rough silicon values, GPa
print(f"rough elastic constants c11, c12, c44 = "
      f"{c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
for name, axis in (("[001]", (0, 0, 1)), ("[111]", (1, 1, 1))):
    fine = cubic_factor(c11, c12, c44, axis, 100)
    coarse = cubic_factor(c11, c12, c44, axis, 50)
    assert abs(fine - coarse) < 0.01
    t_axis = fine * path / (fine * path + length)
    print(f"anisotropic silicon {name}: lam/Lam = {fine:.3f}, mesh shift = "
          f"{abs(fine - coarse):.1e}, T = {t_axis:.4f}")
wavelength = planck * speed / (boltzmann * 300)
assert wavelength < length / 20
print(f"h*v/(k*300 K) at grey v, not a real phonon wavelength: {wavelength * 1e9:.2f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
Dimension tests (lengths in units of Lam)
d=1: <|mu|> = 1.0000, <mu^2> = 1.0000, lam formula = 2.0000
  slab solution: long-layer length = 2.0003, thin-layer length = 2.0010
  largest error of lam/(lam+L), L/Lam 0.05 to 20: -0.02 % at L/Lam = 20.00
d=2: <|mu|> = 0.6366, <mu^2> = 0.5000, lam formula = 1.5708
  slab solution: long-layer length = 1.5712, thin-layer length = 1.2767
  largest error of lam/(lam+L), L/Lam 0.05 to 20: 2.24 % at L/Lam = 0.65
d=3: <|mu|> = 0.5000, <mu^2> = 0.3333, lam formula = 1.3333
  slab solution: long-layer length = 1.3339, thin-layer length = 1.0039
  largest error of lam/(lam+L), L/Lam 0.05 to 20: 3.36 % at L/Lam = 0.65
1D, L = 2 Lam: T = 0.5000, internal drop / contact difference = 0.5000
1D walk, L = 3 Lam, reversal probability 0.5: T = 0.4001, formula 0.4000
1D walk, L = 3 Lam, reversal probability 1.0: T = 0.2501, formula 0.2500
Silicon layer, rough grey parameters, 300 K
C = 0.90 MJ/(m^3 K), v = 1800 m/s, Lam = 270 nm, L = 100 nm
bulk conductivity = 145.8 W/(m K)
ballistic conductance = 405.0 MW/(m^2 K)
same Lam, d=1: lam = 540.0 nm, T = 0.8438
same Lam, d=2: lam = 424.1 nm, T = 0.8092
same Lam, d=3: lam = 360.0 nm, T = 0.7826
3D conductance = 317.0 MW/(m^2 K)
apparent conductivity G*L = 31.70 W/(m K)
diffusion alone, kappa/L = 1458.0 MW/(m^2 K)
slab solution T = 0.7593, mesh shift = 2.4e-07
slab conductance = 307.5 MW/(m^2 K)
formula error against slab = 3.07 %
using Lam for lam: T = 0.7297, change in G = -6.8 %
same mistake at L = 100 Lam: change in G = -24.8 %
L = 10 nm: T = 0.9730, slab T = 0.9658, G*L = 3.94 W/(m K)
L = 1000 nm: T = 0.2647, slab T = 0.2602, G*L = 107.21 W/(m K)
Neglected effects, 100 nm layer
spread of free paths: lam at cutoff = 120.0 nm, mean T = 0.6822, change in G = -12.8 %
two interfaces of rough 200 MW/(m^2 K): series G = 76.0 MW/(m^2 K)
400 K, Lam as 1/temperature: lam = 270.0 nm, T = 0.7297, change in G = -6.8 %
rough elastic constants c11, c12, c44 = 166, 64, 80 GPa
anisotropic silicon [001]: lam/Lam = 1.411, mesh shift = 8.6e-05, T = 0.7921
anisotropic silicon [111]: lam/Lam = 1.301, mesh shift = 1.9e-05, T = 0.7785
h*v/(k*300 K) at grey v, not a real phonon wavelength: 0.29 nm
ALL CHECKS PASSED
```
